# Spin-coherent-state path integral: from Berry phase to classical precession: a numerical check

```python
"""
Result under test: the spin-coherent-state path integral has the smooth-path
action  A = integral dt [ -hbar S (1-cos theta) dphi/dt - h(n) ],  h = <n|H|n>,
and its stationary unit-vector paths obey  hbar S dn/dt = (dh/dn) x n.
S: spin quantum number; n: unit vector of the spin; m = -n: unit moment.
Model spin Hamiltonian (hbar = 1, b, k, p are angular frequencies):
  H = b.S - (k Sz^2 - p Sx^2)/(2S-1)
  h = S [ b.n - k nz^2/2 + p nx^2/2 ] + constant
The last part treats a memory free layer in laboratory units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid, quad
from scipy.linalg import expm
from scipy.special import gammaln, j0, j1, jnp_zeros, jn_zeros


def spin_matrices(S):
    m = S - np.arange(int(round(2 * S)) + 1)
    raising = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j, np.diag(m)])


def coherent(S, theta, phi):
    """Columns: rotated highest-weight states, regular at the north pole."""
    theta, phi = np.atleast_1d(theta), np.atleast_1d(phi)
    vals, vecs = np.linalg.eigh(spin_matrices(S)[1])
    tilted = vecs @ (np.exp(-1j * np.outer(vals, theta))
                     * vecs[0].conj()[:, None])
    lowering_count = np.arange(len(vals))
    return np.exp(1j * np.outer(lowering_count, phi)) * tilted


def unit(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta) + 0 * phi])


def state_along(S, n):
    return coherent(S, np.arccos(np.clip(n[2], -1, 1)),
                    np.arctan2(n[1], n[0]))[:, 0]


def hamiltonian(S, b, k=0.0, p=0.0):
    sx, sy, sz = spin_matrices(S)
    H = b[0] * sx + b[1] * sy + b[2] * sz
    if k != 0 or p != 0:
        H = H - (k * sz @ sz - p * sx @ sx) / (2 * S - 1)
    return H


def gradient(n, b, k, p):
    """(1/S) dh/dn"""
    return np.array([b[0] + p * n[0], b[1] + 0 * n[1], b[2] - k * n[2]])


def classical_path(n0, times, b, k, p):
    sol = solve_ivp(lambda t, n: np.cross(gradient(n, b, k, p), n),
                    (times[0], times[-1]), n0, t_eval=times,
                    method="DOP853", rtol=1e-11, atol=1e-12)
    return sol.y


def action_per_spin(n, times, b, k, p):
    """A/(hbar S): Berry part from spinor overlaps, energy by quadrature."""
    u = np.array([1 + n[2], n[0] + 1j * n[1]]) / np.sqrt(2 * (1 + n[2]))
    overlaps = np.sum(u[:, 1:].conj() * u[:, :-1], axis=0)
    h = b @ n - k * n[2]**2 / 2 + p * n[0]**2 / 2
    return 2 * np.sum(np.angle(overlaps)) - trapezoid(h, times)


b = np.array([0.3, -0.2, 1.0])
k, p = 0.8, 0.5

# ---- overlap formula and resolution of identity ---------------------------
S = 2.0
t1, f1, t2, f2 = 0.7, 0.4, 1.9, 2.3
direct = np.vdot(coherent(S, t1, f1)[:, 0], coherent(S, t2, f2)[:, 0])
formula = (np.cos(t1 / 2) * np.cos(t2 / 2) + np.exp(1j * (f2 - f1))
           * np.sin(t1 / 2) * np.sin(t2 / 2))**(2 * S)
assert abs(direct - formula) < 1e-12
cosine = unit(t1, f1) @ unit(t2, f2)
assert abs(abs(direct) - ((1 + cosine) / 2)**S) < 1e-12


def sphere_grid(S, n_theta, n_phi):
    x, w = np.polynomial.legendre.leggauss(n_theta)
    az = 2 * np.pi * np.arange(n_phi) / n_phi
    theta = np.repeat(np.arccos(x), n_phi)
    phi = np.tile(az, n_theta)
    weight = np.repeat(w, n_phi) * 2 * np.pi / n_phi
    return theta, phi, weight * (2 * S + 1) / (4 * np.pi)


theta, phi, weight = sphere_grid(S, 8, 12)
V = coherent(S, theta, phi)
identity_error = np.abs((V * weight) @ V.conj().T - np.eye(5)).max()
assert identity_error < 1e-12

# ---- explicit sliced path sums against the exact propagator ---------------
H = hamiltonian(S, b, k, p)
start, end = coherent(S, 1.0, 0.4)[:, 0], coherent(S, 1.2, 0.9)[:, 0]
exact_operator = expm(-1j * H)
exact_amplitude = np.vdot(end, exact_operator @ start)


def path_sum(slices):
    step = np.eye(5) - 1j * H / slices
    kernel = (V.conj().T @ step @ V) * weight
    amplitude = V.conj().T @ step @ start
    for _ in range(slices - 2):
        amplitude = kernel @ amplitude
    return ((end.conj() @ step @ V) * weight) @ amplitude


slice_numbers = (1000, 2000)
slice_errors = [abs(path_sum(N) - exact_amplitude) for N in slice_numbers]
assert slice_errors[1] < 0.01
assert abs(slice_errors[0] / slice_errors[1] - 2) < 0.1

theta_f, phi_f, weight_f = sphere_grid(S, 16, 24)
W = coherent(S, theta_f, phi_f)
nf = unit(theta_f, phi_f)


def upper_square(component):
    return (S + 1) * (S + 1.5) * component**2 - (S + 1) / 2


upper = (S + 1) * (b @ nf) - (k * upper_square(nf[2])
                              - p * upper_square(nf[0])) / (2 * S - 1)
assert np.abs((W * weight_f * upper) @ W.conj().T - H).max() < 1e-11
upper_errors = []
for N in slice_numbers:
    one = (W * weight_f * np.exp(-1j * upper / N)) @ W.conj().T
    upper_errors.append(np.linalg.norm(
        np.linalg.matrix_power(one, N) - exact_operator, 2))
assert upper_errors[1] < 0.01
assert abs(upper_errors[0] / upper_errors[1] - 2) < 0.1

# ---- Berry phase and modulus of a closed, non-circular loop ---------------
def loop_theta(s):
    return 1.0 + 0.3 * np.cos(2 * s)


def loop_phi(s):
    return s + 0.2 * np.sin(s)


loop_steps = 4000
s = np.linspace(0, 2 * np.pi, loop_steps + 1)
L = coherent(S, loop_theta(s), loop_phi(s))
loop_overlaps = np.sum(L[:, 1:].conj() * L[:, :-1], axis=0)
loop_phase = np.sum(np.angle(loop_overlaps))
loop_area = quad(lambda x: (1 - np.cos(loop_theta(x)))
                 * (1 + 0.2 * np.cos(x)), 0, 2 * np.pi)[0]
assert abs(loop_phase + S * loop_area) < 1e-4
modulus_loss = -np.sum(np.log(np.abs(loop_overlaps)))
speed2 = quad(lambda x: (0.6 * np.sin(2 * x))**2
              + (np.sin(loop_theta(x)) * (1 + 0.2 * np.cos(x)))**2,
              0, 2 * np.pi)[0]
assert abs(modulus_loss / (S / 4 * speed2 * 2 * np.pi / loop_steps) - 1) < 1e-3

# ---- first variation of the action ----------------------------------------
times = np.linspace(0, 3, 4001)
n_start = unit(1.0, 0.4)
true_path = classical_path(n_start, times, b, k, p)
assert true_path[2].min() > -0.9
trial_path = unit(1.0 + 0.2 * np.sin(times), 0.4 + 0.7 * times)


def numerical_variation(path, eta, eps=1e-4):
    values = []
    for sign in (1, -1):
        q = path + sign * eps * eta
        q = q / np.linalg.norm(q, axis=0)
        values.append(action_per_spin(q, times, b, k, p))
    return (values[0] - values[1]) / (2 * eps)


def formula_variation(path, eta):
    velocity = np.gradient(path, times, axis=1, edge_order=2)
    dn = eta - path * np.sum(eta * path, axis=0)
    force = np.cross(path.T, velocity.T).T - gradient(path, b, k, p)
    return trapezoid(np.sum(dn * force, axis=0), times)


bump = np.sin(np.pi * times / 3)
etas = [np.outer(axis, bump * (1 + 0.3 * times)) for axis in np.eye(3)]
trial_num = [numerical_variation(trial_path, e) for e in etas]
trial_for = [formula_variation(trial_path, e) for e in etas]
assert np.allclose(trial_num, trial_for, atol=1e-4)
assert np.max(np.abs(trial_num)) > 0.1
true_var = max(abs(numerical_variation(true_path, e)) for e in etas)
reversed_var = max(abs(numerical_variation(true_path[:, ::-1], e))
                   for e in etas)
assert true_var < 1e-5 and reversed_var > 0.1

# ---- commutator law and expectation value in a coherent state -------------
rng = np.random.default_rng(3)
S_c = 2.5
ops, H_c = spin_matrices(S_c), hamiltonian(S_c, b, k, p)
for _ in range(5):
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    psi = state_along(S_c, n)
    rate = [np.vdot(psi, 1j * (H_c @ A - A @ H_c) @ psi).real / S_c
            for A in ops]
    assert np.allclose(rate, np.cross(gradient(n, b, k, p), n), atol=1e-11)
    h = S_c * (b @ n - k * n[2]**2 / 2 + p * n[0]**2 / 2)
    h += S_c * (p - k) / (2 * (2 * S_c - 1))
    assert abs(np.vdot(psi, H_c @ psi).real - h) < 1e-11

# ---- linear H: exact evolution equals exp(iA/hbar) times moved state ------
linear_path = classical_path(n_start, times, b, 0.0, 0.0)
linear_error = 0.0
for spin in (0.5, 1.5, 4.0):
    evolved = expm(-3j * hamiltonian(spin, b)) @ state_along(spin, n_start)
    phase = np.exp(1j * spin * action_per_spin(linear_path, times, b, 0, 0))
    predicted = phase * state_along(spin, linear_path[:, -1])
    linear_error = max(linear_error, np.linalg.norm(evolved - predicted))
assert linear_error < 1e-5

# ---- nonlinear H: deviation from the classical path falls as 1/S ----------
t_compare = 2.0
n_end = classical_path(n_start, np.array([0, t_compare]), b, k, p)[:, -1]
spins, spin_errors = (20, 40, 80), []
for spin in spins:
    E, U = np.linalg.eigh(hamiltonian(spin, b, k, p))
    psi = U @ (np.exp(-1j * E * t_compare)
               * (U.conj().T @ state_along(spin, n_start)))
    mean = np.array([np.vdot(psi, A @ psi).real
                     for A in spin_matrices(spin)]) / spin
    spin_errors.append(np.linalg.norm(mean - n_end))
assert abs(spin_errors[1] / spin_errors[2] - 2) < 0.2

# ---- worked example: perpendicular memory free layer ----------------------
diameter, thickness = 40e-9, 1.5e-9          # m
Ms, g_factor = 1.1e6, 2.1                    # A/m, pure number
B, Bk, B_stray = 0.100, 0.300, 0.010         # T
cone = np.radians(30.0)
alpha, stiffness = 0.01, 15e-12              # pure number, J/m
temperatures = (300.0, 358.0)                # K
muB = const.physical_constants["Bohr magneton"][0]
gamma = g_factor * muB / const.hbar          # rad/(s T)
R = diameter / 2
moment = Ms * np.pi * R**2 * thickness
twoS = int(round(2 * moment / (g_factor * muB)))
S_layer = twoS / 2
omega = gamma * (B + Bk * np.cos(cone))
period = 2 * np.pi / omega
cap = 2 * np.pi * (1 - np.cos(cone))


def moment_rate(t, m, damping):              # t in ns
    field = np.array([0, 0, B + Bk * m[2]])
    torque = np.cross(m, field)
    return -gamma * 1e-9 * (torque + damping * np.cross(m, torque)) \
        / (1 + damping**2)


def half_cone(t, m, damping):
    return np.arccos(min(1.0, m[2])) - cone / 2


half_cone.terminal = True
m_start = unit(cone, 0.0)
T_ns = period * 1e9
free = solve_ivp(moment_rate, (0, T_ns), m_start, args=(0.0,),
                 t_eval=[T_ns / 4, T_ns], rtol=1e-10, atol=1e-12).y
assert np.allclose(free[:, 1], m_start, atol=1e-7)
assert np.allclose(free[:, 0], unit(cone, np.pi / 2), atol=1e-7)
damped = solve_ivp(moment_rate, (0, T_ns), m_start, args=(alpha,),
                   rtol=1e-10, atol=1e-12).y[:, -1]
cone_after = np.degrees(np.arccos(damped[2]))
half_run = solve_ivp(moment_rate, (0, 100), m_start, args=(alpha,),
                     events=half_cone, rtol=1e-9, atol=1e-11)
assert len(half_run.t_events[0]) == 1
half_time = half_run.t_events[0][0]


def layer_energy(u):                         # u = cos(angle of moment to +z)
    return -moment * (B * u + Bk * u**2 / 2)


u_grid = np.linspace(-1, 1, 200001)
u_top = u_grid[np.argmax(layer_energy(u_grid))]
barrier = layer_energy(u_top) - layer_energy(1.0)
thermal_tilt = []
for T in temperatures:
    u = np.linspace(u_top, 1, 400001)
    boltz = np.exp(-(layer_energy(u) - layer_energy(1.0)) / (const.k * T))
    mean_square = trapezoid(np.arccos(u)**2 * boltz, u) / trapezoid(boltz, u)
    thermal_tilt.append(np.degrees(np.sqrt(mean_square)))

# exchange cost of the lowest nonuniform mode of a free-edged disc
k_edge = jnp_zeros(1, 1)[0] / R
exchange_gap = gamma * 2 * stiffness / Ms * k_edge**2 / (2 * np.pi)

# midplane demagnetizing factor of the disc, and its radial mode mixing
q = np.arange(0, 800, 0.05)
q_part = j1(q) * np.exp(-q * thickness / (2 * R))


def demag_factor(r):                         # r in units of R
    return trapezoid(q_part * j0(q * r), q)


axis_value = 1 - (thickness / 2) / np.hypot(R, thickness / 2)
assert abs(demag_factor(0.0) - axis_value) < 1e-3
x, w = np.polynomial.legendre.leggauss(160)
r, w = (x + 1) / 2, w / 2
kappa = jn_zeros(1, 1)[0]
N_r = np.array([demag_factor(value) for value in r])
radial_mode = j0(kappa * r) / abs(j0(kappa))
assert abs(np.sum(2 * r * w * radial_mode**2) - 1) < 1e-10
mixing_field = const.mu_0 * Ms * abs(np.sum(2 * r * w * N_r * radial_mode))
radial_exchange = 2 * stiffness / Ms * (kappa / R)**2
mixing = mixing_field / radial_exchange

# quantum dephasing, checked by the sum over all levels of the real spin
dephasing = np.sqrt(2 * (twoS - 1)) / (gamma * Bk * np.sin(cone))


def transverse_length(t):
    j = np.arange(twoS + 1)                  # lowering count from m = S
    spin_angle = np.pi - cone
    logp = (gammaln(twoS + 1) - gammaln(j + 1) - gammaln(twoS - j + 1)
            + 2 * (twoS - j) * np.log(np.cos(spin_angle / 2))
            + 2 * j * np.log(np.sin(spin_angle / 2)))
    mz = S_layer - j
    level = -gamma * Bk / (twoS - 1) * mz**2
    terms = (np.exp((logp[1:] + logp[:-1]) / 2)
             * np.sqrt((j[:-1] + 1.0) * (twoS - j[:-1]))
             * np.exp(1j * (level[:-1] - level[1:]) * t))
    return abs(np.sum(terms)) / (S_layer * np.sin(cone))


length_start, length_later = transverse_length(0), transverse_length(dephasing)
assert abs(length_start - 1) < 1e-6
assert abs(length_later - np.exp(-1)) < 1e-3

# ---- printed numbers --------------------------------------------------------
print("TESTS OF THE CONSTRUCTION (hbar = 1, pure numbers)")
print(f"identity by sphere quadrature, S=2: error {identity_error:.1e}")
for N, e1, e2 in zip(slice_numbers, slice_errors, upper_errors):
    print(f"N={N} slices: path-sum error {e1:.3e}, upper-symbol {e2:.3e}")
print(f"loop solid angle: {loop_area:.5f} sr")
print(f"loop overlap phase, S=2: {loop_phase:.5f} rad")
print(f"loop modulus loss, {loop_steps} steps: {modulus_loss:.3e}")
for name, a, c in zip("xyz", trial_num, trial_for):
    print(f"trial path, variation {name}: direct {a:.5f}, formula {c:.5f}")
print(f"largest variation, classical path: {true_var:.1e}")
print(f"largest variation, reversed path: {reversed_var:.3f}")
print(f"linear H, state error incl. phase: {linear_error:.1e}")
for spin, error in zip(spins, spin_errors):
    print(f"nonlinear H, S={spin}: deviation from classical {error:.3e}")
print("FREE LAYER, INPUTS (rough typical values)")
print(f"diameter {diameter*1e9:.0f} nm, thickness {thickness*1e9:.1f} nm")
print(f"magnetization {Ms/1e3:.0f} kA/m, g factor {g_factor:.1f}")
print(f"applied field {B*1e3:.0f} mT, anisotropy field {Bk*1e3:.0f} mT")
print(f"cone angle {np.degrees(cone):.0f} deg, damping {alpha:.2f}")
print(f"exchange stiffness {stiffness*1e12:.0f} pJ/m")
print("FREE LAYER, RESULTS")
print(f"magnetic moment: {moment:.3e} A m^2")
print(f"total spin S: {S_layer:.4e}")
print(f"gamma/(2 pi): {gamma/(2*np.pi)/1e9:.3f} GHz/T")
print(f"field setting the rate: {(B+Bk*np.cos(cone))*1e3:.1f} mT")
print(f"precession frequency: {omega/(2*np.pi)/1e9:.3f} GHz")
print(f"period: {period*1e12:.2f} ps")
print(f"solid angle of cone: {cap:.4f} sr")
print(f"Berry phase per turn (mod 2 pi), S*cap: {S_layer*cap:.3e} rad")
print("NEGLECTED EFFECTS")
print(f"damped cone after one period: {cone_after:.2f} deg")
print(f"time for cone to halve: {half_time:.3f} ns")
print(f"barrier at {temperatures[0]:.0f} K: "
      f"{barrier/(const.k*temperatures[0]):.1f} kT")
for T, tilt in zip(temperatures, thermal_tilt):
    print(f"thermal rms tilt at {T:.0f} K: {tilt:.2f} deg")
print(f"shift by {B_stray*1e3:.0f} mT axial stray field: "
      f"{gamma*B_stray/(2*np.pi)/1e9:.3f} GHz")
print(f"exchange cost, lowest nonuniform mode: {exchange_gap/1e9:.2f} GHz")
print(f"static midplane demagnetizing field mixing radial mode: {mixing_field*1e3:.1f} mT")
print(f"exchange field of that mode: {radial_exchange*1e3:.0f} mT")
print(f"mixing amplitude from that static field alone (transverse part adds): {mixing:.3f}")
print(f"quantum dephasing time (1/e): {dephasing*1e9:.2f} ns")
print(f"transverse length then, level sum: {length_later:.5f}")
print("no test failed")
```

Output:

```
TESTS OF THE CONSTRUCTION (hbar = 1, pure numbers)
identity by sphere quadrature, S=2: error 2.4e-15
N=1000 slices: path-sum error 7.221e-04, upper-symbol 2.067e-03
N=2000 slices: path-sum error 3.609e-04, upper-symbol 1.034e-03
loop solid angle: 2.96432 sr
loop overlap phase, S=2: -5.92864 rad
loop modulus loss, 4000 steps: 4.373e-03
trial path, variation x: direct -0.74445, formula -0.74445
trial path, variation y: direct 0.44738, formula 0.44738
trial path, variation z: direct -0.03778, formula -0.03778
largest variation, classical path: 2.3e-08
largest variation, reversed path: 1.626
linear H, state error incl. phase: 2.5e-07
nonlinear H, S=20: deviation from classical 9.768e-03
nonlinear H, S=40: deviation from classical 4.882e-03
nonlinear H, S=80: deviation from classical 2.442e-03
FREE LAYER, INPUTS (rough typical values)
diameter 40 nm, thickness 1.5 nm
magnetization 1100 kA/m, g factor 2.1
applied field 100 mT, anisotropy field 300 mT
cone angle 30 deg, damping 0.01
exchange stiffness 15 pJ/m
FREE LAYER, RESULTS
magnetic moment: 2.073e-18 A m^2
total spin S: 1.0646e+05
gamma/(2 pi): 29.392 GHz/T
field setting the rate: 359.8 mT
precession frequency: 10.576 GHz
period: 94.56 ps
solid angle of cone: 0.8418 sr
Berry phase per turn (mod 2 pi), S*cap: 8.962e+04 rad
NEGLECTED EFFECTS
damped cone after one period: 28.24 deg
time for cone to halve: 1.019 ns
barrier at 300 K: 133.5 kT
thermal rms tilt at 300 K: 5.75 deg
thermal rms tilt at 358 K: 6.29 deg
shift by 10 mT axial stray field: 0.294 GHz
exchange cost, lowest nonuniform mode: 6.79 GHz
static midplane demagnetizing field mixing radial mode: 76.6 mT
exchange field of that mode: 1001 mT
mixing amplitude from that static field alone (transverse part adds): 0.076
quantum dephasing time (1/e): 23.56 ns
transverse length then, level sum: 0.36788
no test failed
```
